# Impingement rate of residual nitrogen on a growing aluminium film

## Problem

A vacuum chamber contains nitrogen gas, N₂, at a pressure of $1.0\times10^{-6}$ Torr and a temperature of 300 K. The relative molecular mass is 28.014.

(a) Derive the number of molecules that strike one side of a surface per unit area and time, $J$, in terms of the pressure $P$, the temperature $T$ and the molecular mass $m$.

(b) Evaluate $J$ in molecules per square centimetre per second.

(c) An aluminium film with a (111) surface grows in this chamber at 0.10 nm/s. Take the lattice constant as $a=0.405$ nm, a rough typical value. How long does it take for one N₂ molecule per surface site to arrive on a resting surface? How many N₂ molecules arrive per deposited Al atom, and at what nitrogen pressure would this number be $10^{-3}$?

(d) Estimate the effects that the derivation neglects. What changes if the surface captures some of the molecules that strike it?

## Solution

### (a) From the velocity distribution to the rate

Assume that the gas is ideal, classical, in equilibrium and at rest as a whole. Let $n$ be its number density and let the $z$ axis point towards the surface. The velocity component $v_z$ then has the Maxwell distribution

$$
f(v_z)=\sqrt{\frac{m}{2\pi kT}}\;\exp\!\left(-\frac{m v_z^2}{2kT}\right),
\qquad \int_{-\infty}^{\infty} f\,dv_z=1 ,
$$

where $k$ is the Boltzmann constant. Its mean is zero and its variance is $\langle v_z^2\rangle=kT/m$.

Consider the molecules with one particular velocity, directed towards the surface. Those that strike an area $A$ during a short time $dt$ lie in a slanted cylinder with base $A$ and height $v_z\,dt$. Its volume is $A v_z\,dt$, whatever the sideways velocity, because the volume of a cylinder depends on its base and its perpendicular height. The time $dt$ is taken short enough for collisions within the cylinder to be negligible. Adding the contributions of all approaching molecules, and dividing by $A\,dt$, gives

$$
J=n\int_0^\infty v_z f(v_z)\,dv_z .
$$

The lower limit is zero because molecules with negative $v_z$ move away from the surface.

With $\alpha=m/(2kT)$, the integral needed is

$$
\int_0^\infty v\,e^{-\alpha v^2}dv
=\left[-\frac{e^{-\alpha v^2}}{2\alpha}\right]_0^\infty
=\frac{1}{2\alpha}=\frac{kT}{m}.
$$

Therefore

$$
J=n\sqrt{\frac{m}{2\pi kT}}\,\frac{kT}{m}
=n\sqrt{\frac{kT}{2\pi m}} .
$$

The density must now be expressed through the pressure. A molecule that rebounds specularly reverses its $v_z$ and delivers the momentum $2mv_z$. The rate of arrival in the interval $dv_z$ is $n v_z f\,dv_z$ per unit area, so the force per unit area is

$$
P=\int_0^\infty (2mv_z)\,n v_z f(v_z)\,dv_z
=2mn\int_0^\infty v_z^2 f(v_z)\,dv_z .
$$

The integrand is even in $v_z$, so the integral is half the variance, $kT/(2m)$. Hence

$$
P=2mn\,\frac{kT}{2m}=nkT .
$$

Individual molecules need not rebound specularly. In equilibrium the departing molecules as a group have the mirror image of the arriving distribution, and the total momentum transfer is the same.

Inserting $n=P/(kT)$ gives

$$
J=\frac{P}{kT}\sqrt{\frac{kT}{2\pi m}}
=P\sqrt{\frac{kT}{2\pi m\,k^2T^2}}
=\boxed{\frac{P}{\sqrt{2\pi m kT}}} .
$$

This is the Hertz–Knudsen rate of arrival. It counts impacts, whether or not the molecules remain on the surface.

**The same result in terms of the mean speed.** The distribution of the speed $v$ is obtained by multiplying the three component distributions and integrating over directions. The mean speed is

$$
\bar v=4\pi\left(\frac{\alpha}{\pi}\right)^{3/2}\int_0^\infty v^3e^{-\alpha v^2}dv .
$$

The substitution $u=\alpha v^2$, with $v\,dv=du/(2\alpha)$, turns the integral into

$$
\frac{1}{2\alpha^2}\int_0^\infty u\,e^{-u}du=\frac{1}{2\alpha^2},
$$

and so

$$
\bar v=\frac{4\pi}{2\alpha^2}\left(\frac{\alpha}{\pi}\right)^{3/2}
=\frac{2}{\sqrt{\pi\alpha}}
=\sqrt{\frac{8kT}{\pi m}} .
$$

Since $\bar v/4=\sqrt{8kT/(16\pi m)}=\sqrt{kT/(2\pi m)}$, the rate is also

$$
J=\frac{n\bar v}{4}.
$$

The factor $1/4$ has two parts. Half of the molecules move towards the surface. For these, the normal velocity is $v\cos\theta$, with $\theta$ measured from the $z$ axis, and the mean cosine over the hemisphere of approach is

$$
\frac{\int_0^{\pi/2}\cos\theta\,\sin\theta\,d\theta}{\int_0^{\pi/2}\sin\theta\,d\theta}
=\frac{1/2}{1}=\frac12 .
$$

Speed and direction are independent in an equilibrium gas, so the two factors of $1/2$ multiply $n\bar v$.

**Dependence on temperature and mass.** At fixed pressure, $J\propto T^{-1/2}$: heating raises the speed as $T^{1/2}$ but lowers the density as $T^{-1}$. At fixed density, as in a sealed vessel of constant volume, $J\propto T^{1/2}$. Raising $T$ from 300 K to 330 K changes $J$ by $-4.65\,\%$ in the first case and by $+4.88\,\%$ in the second. At fixed pressure and temperature $J\propto m^{-1/2}$, because heavier molecules have the same density but move more slowly.

### (b) The rate for nitrogen

In SI units the data are

- $P=1.33322\times10^{-4}$ Pa,
- $m=4.65183\times10^{-26}$ kg,
- $kT=4.14195\times10^{-21}$ J.

The denominator is

$$
\sqrt{2\pi m kT}=3.4794\times10^{-23}\ \text{kg m s}^{-1}.
$$

A pascal is $\text{kg m}^{-1}\text{s}^{-2}$, so the quotient has the unit $\text{m}^{-2}\text{s}^{-1}$, as it should:

$$
J=\frac{1.33322\times10^{-4}}{3.4794\times10^{-23}}\ \text{m}^{-2}\text{s}^{-1}
=3.83\times10^{18}\ \text{m}^{-2}\text{s}^{-1}.
$$

One square metre contains $10^4$ square centimetres. Dividing by this number gives

$$
\boxed{J=3.8\times10^{14}\ \text{molecules cm}^{-2}\,\text{s}^{-1}} .
$$

The density and the speed show how so thin a gas produces so large a rate. The density is $n=P/(kT)=3.219\times10^{10}\ \text{cm}^{-3}$, and the mean speed is 476.2 m/s, or $4.762\times10^4$ cm/s. Thus

$$
J=\frac{n\bar v}{4}
=\frac{(3.219\times10^{10})(4.762\times10^4)}{4}\ \text{cm}^{-2}\text{s}^{-1}
\approx3.83\times10^{14}\ \text{cm}^{-2}\text{s}^{-1}.
$$

For other gases it is convenient to collect the constants. Let $p$ be the pressure in Torr, $M$ the relative molecular mass and $T$ the temperature in kelvin. Writing $m=Mu$, with $u$ the atomic mass constant, gives

$$
J=3.513\times10^{22}\,\frac{p}{\sqrt{MT}}\ \text{cm}^{-2}\text{s}^{-1}.
$$

The coefficient is the value of one Torr in pascals, divided by $\sqrt{2\pi u k}$ in SI units and by $10^4$ for the change of area. In a mixture of ideal gases the formula applies to each species with its own partial pressure and mass.

### (c) Nitrogen arriving at the aluminium film

**Time for one molecule per site.** In a face-centred cubic crystal the nearest-neighbour distance is $d_{\rm nn}=a/\sqrt2$. The atoms of a (111) plane form a triangular lattice with this spacing, and each atom occupies the area

$$
\frac{\sqrt3}{2}d_{\rm nn}^2=\frac{\sqrt3}{4}a^2 .
$$

The number of surface sites per unit area, counting one site per surface atom, is therefore

$$
N_s=\frac{4}{\sqrt3\,a^2}=1.408\times10^{15}\ \text{cm}^{-2}.
$$

On a resting surface, one molecule per site has arrived after

$$
t_1=\frac{N_s}{J}
=\frac{1.408\times10^{15}}{3.832\times10^{14}}\ \text{s}
=3.7\ \text{s}.
$$

This is an average number of arrivals, not a statement that the surface is covered. Suppose that each molecule landing on an empty site stays there, that each molecule landing on a filled site leaves, and that none move between sites. The filled fraction $\vartheta$ then obeys

$$
\frac{d\vartheta}{dt}=\frac{J}{N_s}(1-\vartheta),\qquad \vartheta(0)=0 .
$$

Separating the variables gives $-\ln(1-\vartheta)=Jt/N_s$, or

$$
\vartheta(t)=1-e^{-Jt/N_s}.
$$

At $t=t_1$ the filled fraction is $1-e^{-1}=0.632$. Even with perfect capture on empty sites, random arrival leaves more than a third of the sites empty at this time, because some molecules land where others already sit.

**Arrivals per aluminium atom.** The cubic cell contains four atoms, so the density of the solid is $\rho=4/a^3=6.021\times10^{22}\ \text{cm}^{-3}$. A growth rate $R=0.10$ nm/s equals $1.0\times10^{-8}$ cm/s. For a dense film the deposited flux is

$$
J_{\rm Al}=\rho R=6.02\times10^{14}\ \text{cm}^{-2}\text{s}^{-1}.
$$

It is found from the growth rate, not from a vapour pressure in the chamber: the metal vapour travels from the source as a directed stream, for which the equilibrium formula of part (a) does not hold. The ratio of the two fluxes is

$$
\frac{J}{J_{\rm Al}}=\frac{3.832\times10^{14}}{6.021\times10^{14}}=0.64 .
$$

Nearly two nitrogen molecules thus reach the surface for every three aluminium atoms deposited.

**Pressure for a smaller ratio.** At fixed temperature and growth rate, the ratio is proportional to the nitrogen pressure. One arrival per thousand aluminium atoms requires

$$
P=1.0\times10^{-6}\ \text{Torr}\times\frac{10^{-3}}{0.6364}
=1.6\times10^{-9}\ \text{Torr}.
$$

Faster deposition at fixed pressure also lowers the ratio, in proportion to $1/R$.

### (d) Neglected effects and a surface that captures molecules

**The ideal-gas description.** Treat the molecules as hard spheres of diameter $d=0.37$ nm, a rough value. The first correction to the ideal-gas law is then $P=nkT(1+bn)$, with $b=2\pi d^3/3$. Here $bn=3.4\times10^{-12}$. This estimate leaves out the attraction between molecules, which in nitrogen at 300 K roughly cancels the hard-core term: a Lennard-Jones model gives a small negative correction of order $10^{-13}$. Either way the departure from ideality is negligible at this density.

Quantum statistics matter when the thermal wavelength $\lambda=h/\sqrt{2\pi mkT}$, with $h$ the Planck constant, becomes comparable with the distance between molecules. The relevant number is $n\lambda^3=2.2\times10^{-16}$, so the classical distribution is safe.

**Collisions and the size of the chamber.** A molecule collides with another when their centres come within $d$, which corresponds to a target area $\pi d^2$. The relative velocity of two independent molecules has twice the variance of a single velocity in each component, so its mean magnitude is $\sqrt2\,\bar v$. The collision rate is $\sqrt2\,\pi d^2n\bar v$, and the mean free path is

$$
\ell=\frac{\bar v}{\sqrt2\,\pi d^2 n\bar v}
=\frac{1}{\sqrt2\,\pi d^2n}=51\ \text{m}.
$$

This is about 100 times the size of a chamber 0.5 m across. The molecules fly from wall to wall and rarely meet. The result of part (a) does not depend on this, since collisions leave an equilibrium distribution unchanged. However, with so few collisions the gas cannot even out differences imposed by the walls. If some walls are hot, the molecules arriving at the film need not share one temperature. The hot and cold parts of such a chamber do not share one pressure either. If the walls capture nothing and re-emit the molecules diffusely, it is the arrival rate $J$ that is the same on all walls. In a region dominated by walls of temperature $T$, the pressure then varies roughly as $T^{1/2}$ and the density as $T^{-1/2}$.

**A surface that captures molecules.** Suppose that a fraction $s$ of the impacts leads to capture, independently of velocity, and that the remaining molecules leave with a Maxwellian distribution at temperature $T$. Suppose also that the surroundings keep supplying the incoming half of an equilibrium gas of density $n_0$. The arrival rate is then still $J=n_0\bar v/4$.

The density next to the surface is different. The incoming molecules contribute $n_0/2$. The returning flux is reduced by the factor $1-s$, and with an unchanged form of the velocity distribution its density is reduced by the same factor. Hence

$$
n_{\rm loc}=\frac{n_0}{2}+(1-s)\frac{n_0}{2}
=n_0\left(1-\frac{s}{2}\right),
$$

$$
J=\frac{n_{\rm loc}\bar v}{4}\,\frac{1}{1-s/2}.
$$

For $s=0$ the equilibrium result returns. For $s=0.1$ the last factor is 1.05, and for $s=1$ it is 2. In the latter limit every molecule near the surface is approaching it, so one of the two factors of $1/2$ in $n\bar v/4$ disappears. The correction is needed if the density is measured next to the capturing surface. It is not needed if the measurement gives $n_0$, the density of the equilibrium gas that supplies the molecules. The factor holds only under the assumptions made. If the molecules leave at a substrate temperature $T_s\neq T$, the returning density is multiplied by $\sqrt{T/T_s}$, and for $T_s=600$ K the factor is 1.17 even at $s=0$. A capture probability that depends on velocity also changes it.

**Comparison with a real deposition chamber.** The residual gas of a real chamber is a mixture, in which water vapour can be important. A pressure error of 20 %, taken here as a rough figure for a gauge, would put the nitrogen rate between $3.1\times10^{14}$ and $4.6\times10^{14}\ \text{cm}^{-2}\text{s}^{-1}$. That is a larger change than the $-4.65\,\%$ found in part (a) for an equilibrium gas 10 % hotter at the same pressure. That figure compares two uniform chambers. It does not describe a hot region within a collisionless chamber, where $J$ rather than $P$ is uniform.

The composition of the film also depends on the capture probability, which the rate of arrival does not determine. The N₂ molecule is strongly bound, and its capture probability on aluminium may be far below one. The ratio 0.64 is therefore a ratio of arrivals, not a predicted nitrogen content. If a small fraction $s$ is captured and retained, the film takes up $0.64\,s$ molecules, or twice as many nitrogen atoms, per aluminium atom. The rule is limited to small $s$. The relation $J_{\rm Al}=\rho R$ assumes a film that is nearly pure aluminium, and above $s\approx0.79$ the rule would give more nitrogen than the one atom per aluminium atom of AlN. The pressure of $1.6\times10^{-9}$ Torr likewise limits arrivals to one per thousand aluminium atoms; the pressure needed for a given purity depends on $s$ and on the other gases present.
